\section*{Why Vacancy-Limited Oxygen Scavenging Has Two Activation Energies}

\section{What goes wrong when the two slopes are confused}

A scavenging metal above a HfO$_2$ film draws oxygen out of the SiO$_2$ layer beneath it. Suppose the rate is known at 1000 K and is wanted at 1200 K. For the film worked out below, a source of vacancies held at fixed oxygen chemical potential makes the flux rise by a factor of 328, while a fixed stock of vacancies, compared at equal remaining stock, makes it rise by 103. Using the wrong activation energy therefore misses the rate by a factor of about 3, although the atomic hop is the same in both cases. The confusion also hides a difference in kind: the fixed stock runs out after removing a negligible thickness of SiO$_2$.

The difference lies in where the vacancies come from. If the metal can create them at a fixed oxygen chemical potential, heating makes vacancies both more numerous and faster. If their number is given, heating makes them faster and nothing else. The first case contains the formation energy and the second does not.

\section{The vacancy population}

Oxygen crosses the film from the SiO$_2$ to the metal by moving into empty oxygen sites, so vacancies travel the opposite way. The metal side is the source of vacancies: an oxygen atom leaves the film for the metal and an empty site remains. The SiO$_2$ side is the sink, where oxygen from the SiO$_2$ fills the site. Transport inside the SiO$_2$ and the metal is taken to be fast, and the vacancies are neutral and do not interact beyond the rule that a site holds at most one.

Let $\mu$ be the oxygen chemical potential, counted from half the energy of an O$_2$ molecule. Creating a vacancy delivers one oxygen atom to the reservoir, so its cost is
\begin{equation}
E_f(\mu)=E_0+\mu .
\end{equation}
A reactive metal has a very negative $\mu$ and makes vacancies cheap. Because the vacancy is neutral, no electron is exchanged and the Fermi level does not appear.

Write $\beta=1/kT$. A filled site has statistical weight 1 and an empty one $e^{-\beta E_f}$. The sites are independent, so the empty fraction is
\begin{equation}
x=\frac{e^{-\beta E_f}}{1+e^{-\beta E_f}}=\frac{1}{1+e^{\beta E_f}}\simeq e^{-\beta E_f},
\label{eq:x}
\end{equation}
the last form holding when $x\ll1$. A temperature-independent formation entropy $S_f$ multiplies the weight by $e^{S_f/k}$. As long as $x$ stays small, it changes the prefactor and leaves the slope alone; it is set to zero here.

\section{From hops to a flux}

A vacancy hops to a given neighbouring oxygen plane, a distance $a$ away, at the rate
\begin{equation}
\Gamma=\nu e^{-\beta E_m},
\end{equation}
where $E_m$ is the migration barrier and $\nu$ the attempt rate. Seen from an oxygen atom, a jump needs an empty neighbour, so its jump rate is $x\Gamma$. This product of a population and a speed is the origin of the sum of two energies.

Let $n_i=1$ if the site in plane $i$ is empty and 0 if it is filled. A vacancy can hop from $i$ to $i+1$ if the target is filled. The mean net current per column of sites is
\begin{align}
j&=\Gamma\langle n_i(1-n_{i+1})-n_{i+1}(1-n_i)\rangle\nonumber\\
&=\Gamma\langle n_i-n_{i+1}\rangle=\Gamma(\rho_i-\rho_{i+1}),
\end{align}
with $\rho_i=\langle n_i\rangle$. The products $n_in_{i+1}$ cancel, so site blocking does not disturb the mean current inside this film.

In steady state $j$ is the same between all neighbouring planes. Adding the $N-1$ differences gives $j=\Gamma(\rho_1-\rho_N)/(N-1)$. With $n_s$ oxygen sites per volume there are $n_sa$ columns per area. Setting $L=(N-1)a$, $D=a^2\Gamma$ and $c_i=n_s\rho_i$,
\begin{equation}
J=n_sa\,\Gamma\,\frac{\rho_1-\rho_N}{N-1}
=n_sa^2\Gamma\,\frac{\rho_1-\rho_N}{L}
=D\,\frac{c_1-c_N}{L}.
\label{eq:fick}
\end{equation}
Each vacancy that arrives at the SiO$_2$ removes one oxygen atom from it, so $J$ is also the scavenging flux.

\section{Open source: formation plus migration}

Let the interfaces exchange oxygen fast enough to hold both end planes at equilibrium. Define $\Delta=\mu_{\mathrm{SiO_2}}-\mu_{\mathrm{metal}}>0$ and let $E_f$ denote the formation energy at the metal. It is $E_f+\Delta$ at the SiO$_2$. In the dilute limit, Eqs.~(\ref{eq:x}) and (\ref{eq:fick}) give
\begin{equation}
J=\frac{n_sa^2\nu}{L}\,e^{-\beta(E_f+E_m)}\left(1-e^{-\beta\Delta}\right).
\label{eq:open}
\end{equation}
Take the logarithm and differentiate at fixed chemical potentials:
\begin{align}
-\frac{d\ln J}{d\beta}
&=E_f+E_m-\frac{\Delta e^{-\beta\Delta}}{1-e^{-\beta\Delta}}\nonumber\\
&=E_f+E_m-\frac{\Delta}{e^{\beta\Delta}-1}.
\label{eq:slope}
\end{align}
For a strong drive, $\Delta\gg kT$, the last term vanishes and the slope is $E_f+E_m$. For a weak drive, $e^{\beta\Delta}-1\simeq\beta\Delta$ and the slope is $E_f+E_m-kT$.

The sum can be read on one energy scale. The starting state is a perfect film beside the metal. The highest state on the path is a film with a vacancy at the top of its migration barrier and the removed oxygen in the metal. It lies $E_f+E_m$ above the start. If the vacancy already exists and cannot be replaced, the start lies $E_f$ higher, and $E_m$ remains.

\subsection{When the interface is slow}

Let a vacancy at the source be filled at the rate $\gamma$ and an empty site be created at the rate $\alpha=\gamma e^{-\beta E_f}$, as detailed balance requires. Since $\alpha=(\alpha+\gamma)x_1$, the net creation rate is $\alpha(1-\rho_1)-\gamma\rho_1=(\alpha+\gamma)(x_1-\rho_1)$. The sink obeys the same law with its own rates, marked by primes. The three steps carry the same current:
\begin{equation}
j=(\alpha+\gamma)(x_1-\rho_1)=\frac{\Gamma(\rho_1-\rho_N)}{N-1}
=(\alpha'+\gamma')(\rho_N-x_N).
\end{equation}
Solving each for its difference and adding,
\begin{equation}
x_1-x_N=j\left[\frac{1}{\alpha+\gamma}+\frac{N-1}{\Gamma}+\frac{1}{\alpha'+\gamma'}\right].
\label{eq:series}
\end{equation}
If the source term dominates, with $\gamma=\nu e^{-\beta E_x}$ and a strong drive, then $j\simeq\gamma x_1$ and the slope is $E_f+E_x$. The formation energy survives; the exchange barrier $E_x$ has replaced the migration barrier.

\section{Closed source: migration alone}

Now let the film hold a uniform vacancy concentration $c_0$ and block exchange with the metal. The SiO$_2$ still fills the vacancies that reach it. With $z$ measured from the metal,
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial z^2},\qquad
\left.\frac{\partial c}{\partial z}\right|_{0}=0,\qquad c(L,t)=0.
\end{equation}
The zero at $L$ neglects the equilibrium concentration at the SiO$_2$, which is smaller than that at the metal by $e^{-\beta\Delta}$. The functions $\cos(m\pi z/2L)$ with odd $m$ satisfy both boundary conditions and decay at the rates $m^2\pi^2D/4L^2$. Expanding the uniform start in them and integrating over the film gives the remaining fraction
\begin{equation}
R(u)=\sum_{m\ \mathrm{odd}}\frac{8}{m^2\pi^2}e^{-m^2\pi^2u/4},\qquad u=\frac{Dt}{L^2}.
\end{equation}
What leaves the film is the flux, so
\begin{equation}
J=-c_0L\frac{dR}{dt}=-\frac{c_0D}{L}\frac{dR}{du}
=\frac{c_0D}{L}\,2\!\!\sum_{m\ \mathrm{odd}}e^{-m^2\pi^2u/4}.
\label{eq:drain}
\end{equation}
$R$ falls steadily with $u$, so equal remaining fractions mean equal $u$ and the same value of the sum. With $c_0$ and $L$ held fixed, $J$ then varies with temperature through $D$, and
\begin{equation}
-\left.\frac{d\ln J}{d\beta}\right|_{R,c_0}=E_m .
\end{equation}

The condition of equal remaining stock matters. At a fixed late time the first term dominates and $\ln J=\ln D-\pi^2Dt/4L^2+\mathrm{const}$. Since $-dD/d\beta=E_mD$,
\begin{equation}
-\left.\frac{d\ln J}{d\beta}\right|_{t}=E_m\left(1-\frac{\pi^2Dt}{4L^2}\right).
\label{eq:late}
\end{equation}
This is negative after one decay time $4L^2/\pi^2D$: the hotter film has already emptied. At a fixed early time many terms count and the sum becomes an integral. The odd integers are spaced by 2, so
\begin{equation}
2\sum_{m\ \mathrm{odd}}e^{-m^2\pi^2u/4}\simeq\int_0^\infty e^{-m^2\pi^2u/4}\,dm=\frac{1}{\sqrt{\pi u}} .
\end{equation}
Then $J=c_0\sqrt{D/\pi t}$ and the slope is $E_m/2$. One frozen film can thus yield $E_m$, half of it, or a negative number, according to how the data are compared.

\section{How large the effect is}

Take nine oxygen planes spaced by 0.25 nm, so $L=2.00$ nm, with $n_s=55$ nm$^{-3}$. The energies are rough values for HfO$_2$ between SiO$_2$ and a titanium-like metal: $E_0=6.3$ eV, $\mu_{\mathrm{metal}}=-5.7$ eV, $\mu_{\mathrm{SiO_2}}=-4.7$ eV, $E_m=2.4$ eV and $\nu=10^{13}$ s$^{-1}$. Hence $E_f=0.60$ eV and $\Delta=1.00$ eV. The exchange barrier at both interfaces is 2.10 eV.

At 1100 K, $kT=0.09479$ eV. The dilute concentration at the metal is $55\,e^{-0.60/0.09479}=0.0980$ nm$^{-3}$, and
\begin{equation}
D=(0.25)^2\,10^{13}\,e^{-2.4/0.09479}=6.31\ \mathrm{nm^2/s}.
\end{equation}
Equation (\ref{eq:open}) gives $J=6.31\times0.0980/2.00=0.309$ nm$^{-2}$s$^{-1}$. As a test, the rate equations for all $2^9=512$ arrangements of vacancies were solved, without assuming diffusion; they give 0.3055. The difference of 1.2\% follows from Eq.~(\ref{eq:series}). Each interface adds $e^{-0.30/0.09479}=0.042$ to the eight hops, about 1.1\% in all, and site blocking lowers $x$ by 0.18\%.

The fluxes, in nm$^{-2}$s$^{-1}$, are as follows. The frozen film is loaded at 1100 K in every row and read when half drained.
\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $x$ at metal & open & frozen\\
1000 & $9.46\times10^{-4}$ & 0.0130 & 0.0308\\
1100 & $1.78\times10^{-3}$ & 0.306 & 0.386\\
1200 & $3.01\times10^{-3}$ & 4.25 & 3.17
\end{tabular}
\end{center}
Between 1000 and 1200 K the open flux gains a factor of 328 and the frozen flux 103. Their ratio, 3.2, is the growth of the equilibrium vacancy fraction, $3.01/0.946$.

At 1100 K the frozen film delivers more than the open one, although it is half empty. Half drainage occurs at $u=0.1967$, where the sum in Eq.~(\ref{eq:drain}), with its factor 2, is 1.26. The remaining vacancies have a steeper gradient at the SiO$_2$ than the straight profile of the open film.

The local slopes at 1100 K are 2.996 eV for the open source and 2.397 eV for the frozen stock. The open value lies 0.004 eV below $E_f+E_m=3.000$ eV. Blocking contributes $-E_fx=-0.001$ eV. The interface terms contribute
\begin{equation}
\frac{d}{d\beta}\ln\left(8+2e^{-0.30\beta}\right)=-\frac{0.60\times0.042}{8.08}=-0.003\ \mathrm{eV}.
\end{equation}
With the drive reduced to $\Delta=0.02$ eV, the slope drops to 2.910 eV; Eq.~(\ref{eq:slope}) gives 2.915 eV.

A further test isolates the cause. Keep the source closed during the drain, but load the film at equilibrium at each anneal temperature. The slope at half drainage returns to 2.996 eV. Geometry, hops and sink are the same as in the frozen case; the change is that the stock now responds to temperature. The fixed-time formula (\ref{eq:late}) was tested on a thicker film of 201 planes: after two decay times the slope is $-2.42$ eV, against $-2.4$ eV predicted.

\subsection{A frozen stock removes almost nothing}

With 44 oxygen atoms per nm$^3$ of SiO$_2$, the open film removes 1 nm in $44/0.3055=144$ s. The frozen film contains $9\times0.25\times55\times1.78\times10^{-3}=0.220$ vacancies per nm$^2$. If all reach the SiO$_2$, they remove $0.220/44=0.0050$ nm, and half of them are gone in 0.126 s.

Removing 1 nm from stock would need 44 vacancies per nm$^2$ among $9\times0.25\times55=124$ sites, an oxygen deficit of 36\%. That is far outside the dilute model. If vacancies in a film this thin carry the oxygen and a whole nanometre disappears, a source must have been supplying them.

\section{What keeps the vacancies frozen}

Slow diffusion freezes the population only for anneals much shorter than $L^2/D$. The time $L^2/D=0.63$ s at 1100 K governs both how fast vacancies reach the SiO$_2$ and how fast an open source refills the film. For $t\ll L^2/D$ the SiO$_2$ drains only the vacancies near it, and an open source makes no difference to the oxygen removed from the SiO$_2$: in a film loaded at 1100 K and annealed for 10 s at 900 K, where $L^2/D=176$ s, vacancies amounting to 30\% of the original stock reach the SiO$_2$ whether the source is open or closed. An open source does change the stock near the metal, which fills some of the vacancies there because fewer are in equilibrium at 900 K. Once scavenging proceeds across the whole film, so does equilibration, unless the source itself is blocked.

Consider a slow source beside a film that has drained. It creates vacancies at the rate $\gamma e^{-\beta E_f}$ per column, while the original stock was $Ne^{-\beta E_f}$. Supply equals stock at
\begin{equation}
t=\frac{N}{\gamma}=\frac{N}{\nu}e^{\beta E_x}.
\end{equation}
The formation energy cancels because it sets both quantities, provided the film was loaded at the same temperature and chemical potential. For $t=10$ s at 1100 K,
\begin{equation}
E_x=kT\ln\frac{\nu t}{N}=0.09479\,\ln\frac{10^{14}}{9}=2.85\ \mathrm{eV}.
\end{equation}
This estimate ignores vacancies that the metal fills again before they cross the film. At this barrier they lower the net supply by about a tenth, which shifts $E_x$ by only 0.01 eV. Judged by the total oxygen removed, a film counts as frozen for anneals much shorter than $N/\gamma$, which for a 10 s anneal means barriers well above this value. The flux itself passes to the leak through the source sooner, once the original stock has drained, and its slope is then $E_f+E_x$.

\section{Where the neutral model fails in real stacks}

\subsection{The chemical potential moves with temperature}

An actual metal or metal--oxide mixture does not hold $\mu$ fixed as it is heated. Let $\mu$ fall at the rate $s=-d\mu/dT$. The exponent in Eq.~(\ref{eq:open}) contains $\beta\mu$, and $dT/d\beta=-kT^2$, so
\begin{equation}
\frac{d(\beta\mu)}{d\beta}=\mu+\beta\,\frac{d\mu}{dT}\frac{dT}{d\beta}=\mu+sT .
\end{equation}
With $E_0$ held fixed, the slope rises by $sT$. For $s=0.4$ meV/K, a rough size for a solid buffer, this is 0.44 eV at 1100 K, and the computed slope becomes 3.435 eV. A real film offsets part of this rise, because it loses the three vibrations of the oxygen atom that leaves. In the classical limit each lost vibration of frequency $\omega$ multiplies the weight of an empty site by $\beta\hbar\omega$. The three factors together lower the slope by $3kT$, or 0.28 eV at 1100 K, so the net rise is nearer 0.16 eV. Oxygen gas at fixed pressure also has a falling $\mu$ and needs both corrections. An activation energy quoted as formation plus migration therefore needs a statement of what was held fixed.

\subsection{Charged vacancies}

Neutrality is the most fragile premise. Let the Fermi level lie $g$ above the level at which neutral and doubly positive vacancies cost the same. A charged vacancy gives two electrons to the Fermi level, so its formation energy is $E_f+2g$. Its barrier in HfO$_2$ is much lower, roughly $E_m'=0.7$ eV. With equal attempt rates and no electric field, the flux ratio is
\begin{equation}
\frac{J_{2+}}{J_0}=\exp\left[\beta\left(E_m-E_m'-2g\right)\right].
\end{equation}
The channels are equal at $g=(2.4-0.7)/2=0.85$ eV. At $g=1.2$ eV the charged channel carries $6\times10^{-4}$ of the neutral flux, but at $g=0.2$ eV the formula gives a ratio of $9\times10^5$. Interface exchange with a barrier of 2.10 eV could not keep up with such a flux and would set the rate instead: by Eq.~(\ref{eq:series}) it caps the gain over the neutral flux at $(8+0.084)/0.084\approx96$, and the open slope becomes $E_f+E_x=2.70$ eV. The distinction between the slopes survives where the charged channel carries the flux. The slopes below require that hopping, not exchange, sets the rate; with the 2.10 eV exchange barrier this holds only for $g$ above about 0.7 eV. At fixed $g$, an open source gives $E_f+2g+E_m'$. A frozen stock still exchanges electrons with the Fermi level: for $2g\gg kT$ it is mostly neutral, and only a share $e^{-2\beta g}$ is charged at any moment. Its slope is therefore $2g+E_m'$. The formation energy $E_f$ is again what drops out.

\subsection{Comparison with a real stack}

A HfO$_2$ film of about 2 nm over a SiO$_2$ layer of about 1 nm is typical of scavenged gate stacks, and 1100 K lies within the range of gate-stack anneals. The energies are less secure. An error of 0.1 eV in $E_f+E_m$ changes the flux at 1100 K by a factor of 2.9, so the 144 s is an illustration and not a process time. The larger doubt is the charge state: unless the Fermi level is well above the (2+/0) level, the neutral rate can be low by about two orders of magnitude with the exchange barrier used here, and by more if exchange is faster. Grain boundaries and vacancy clustering are also left out.

\section{What to do about it}

\begin{itemize}
\item Establish whether the source is open. Compare the oxygen removed with the vacancies the film could have held. If removal far exceeds the stock, vacancies are being supplied, and the slope contains $E_f$ provided oxygen transport inside the metal is fast enough to hold $\mu$ at the interface. If uptake in the metal or a cap layer is slow, $\mu$ at the interface floats upward and the sums below do not apply. For a strongly driven neutral film at fixed $\mu$, extrapolate with $E_f+E_m$ if diffusion sets the rate, but with $E_f$ plus the exchange barrier of the slower interface, at the metal or at the SiO$_2$, if exchange does.
\item To measure $E_m$, load films identically at one temperature, block the source, and compare drain rates at equal remaining stock. Exchange at the SiO$_2$ must be fast compared with diffusion; if it is the slow step, the slope gives its barrier instead. Rates at equal time mix in the degree of drainage. If charged vacancies carry the flux while most of the stock is neutral ($2g\gg kT$), this slope is $2g+E_m'$ instead of $E_m$.
\item To find $E_f$, subtract this frozen slope from the open slope of a strongly driven film at the same Fermi level, with $2g\gg kT$, after correcting for $sT$ and for the vibrations the film loses, and after confirming that diffusion, not interface exchange, sets the rate.
\item To slow an open, strongly driven film, raise $\mu$ of the metal. At 1100 K, 0.1 eV lowers the neutral flux by a factor of 2.9, as long as the metal takes up oxygen fast enough to fix $\mu$ at the interface. The same happens unasked if the metal's $\mu$ rises as it takes up oxygen. In a film already closed, changing the metal has no effect on the stock.
\item To stop scavenging, block the exchange at the metal. Within this model the stock left in a film loaded at 1100 K then removes at most about 0.005 nm of SiO$_2$.
\end{itemize}

The full set of computed values is in the numerical output that follows.

\section*{Computed results}
\begin{verbatim}
HfO2 film: 9 planes, spacing 0.25 nm, L = 2.00 nm
oxygen sites: HfO2 55, SiO2 44 per nm^3 (rough)
E_0 = 6.3 eV, mu metal = -5.7 eV, mu SiO2 = -4.7 eV
E_f metal side = 0.60 eV, SiO2 side = 1.60 eV
E_m = 2.4 eV, attempt rate = 1.0e+13 1/s, Delta = 1.00 eV
interface exchange barrier = 2.10 eV
kT at 1100 K = 0.09479 eV
T (K), vacancy fraction, D (nm^2/s), J open, J frozen (1/nm^2/s):
  1000  9.456e-04  5.017e-01  1.295e-02  3.076e-02
  1100  1.779e-03  6.310e+00  3.055e-01  3.857e-01
  1200  3.012e-03  5.204e+01  4.251e+00  3.170e+00
  (frozen: stock loaded at 1100 K, read when half drained)
flux gain 1000 to 1200 K: open 328.4, frozen 103.1
All values below are at 1100 K
vacancy concentration at metal (dilute) = 0.0980 1/nm^3
J open: master equation 0.3055, formula 0.3093 1/nm^2/s
slope, open source = 2.996 eV (formula 3.000)
slope, open, Delta = 0.02 eV: 2.910 eV (formula 2.915)
slope, frozen stock = 2.397 eV
slope, closed but reloaded at each T = 2.996 eV
slope, frozen, fixed time of 2 decay times = -2.42 eV
time to remove 1 nm SiO2, open source = 144 s
frozen stock = 0.220 vacancies/nm^2
SiO2 removed by the whole frozen stock = 0.0050 nm
half-drain time, nine planes = 0.126 s
half-drain D t/L^2: series 0.1967, 201 planes 0.1949
slow source: supply/stock at predicted time = 1.0005
exchange barrier for supply = stock in 10 s: 2.85 eV
Neglected effects:
  site blocking lowers vacancy fraction by 0.18 %
  finite exchange and blocking lower J by 1.22 %
  mu of metal falling 0.4 meV/K: slope 3.435 eV
  0.1 eV error in E_f + E_m changes J by factor 2.87
  charged (2+) vacancy barrier = 0.7 eV (rough), exchange barrier 0.3 eV lower
  Fermi level 0.2 eV above (2+/0): charged/neutral flux = 9.1e+05
  Fermi level 1.2 eV above (2+/0): charged/neutral flux = 6.2e-04
  charged and neutral flux equal at 0.850 eV above (2+/0)
\end{verbatim}
